# Frozen and relaxed cores in the iron 4s to 3d transfer: test program

```python
"""Frozen-core error of the iron 4s -> 3d transfer energy in the LDA.

Result under test: for iron 3d^(6+x) 4s^(2-x), freezing core orbitals at their
x = 0 form (valence kept orthogonal to them) raises the total energy by
    error(x) = c x^2 + O(x^3),   0 <= error(neon core) <= error(argon core),
and c is half the initial slope of the frozen-minus-relaxed difference of
gap = eps_3d - eps_4s (Janak's theorem).
Symbols: r radius, u = r R radial orbital, q = sum f u^2 radial density,
screen = r (V_Hartree + v_xc), x transferred electrons.
Internal units: hartree and bohr. The atom is non-relativistic,
spin-restricted and spherically averaged.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from scipy.special import roots_jacobi, eval_legendre
from pyscf import gto, dft, scf

EV = constants.physical_constants["Hartree energy in eV"][0]
MEV = 1000 * EV


def lda(n):
    """Energy per electron and potential: Slater exchange, Perdew-Wang correlation."""
    n = np.maximum(n, 1e-30)
    ex = -0.75 * (3 * n / np.pi) ** (1 / 3)
    rs = (3 / (4 * np.pi * n)) ** (1 / 3)
    a, a1, b1, b2, b3, b4 = 0.031091, 0.21370, 7.5957, 3.5876, 1.6382, 0.49294
    s = np.sqrt(rs)
    den = 2 * a * (b1 * s + b2 * rs + b3 * rs * s + b4 * rs**2)
    dden = 2 * a * (0.5 * b1 / s + b2 + 1.5 * b3 * s + 2 * b4 * rs)
    log = np.log1p(1 / den)
    ec = -2 * a * (1 + a1 * rs) * log
    dec = -2 * a * a1 * log + 2 * a * (1 + a1 * rs) * dden / (den * (den + 1))
    return ex + ec, 4 * ex / 3 + ec - rs * dec / 3


class RadialAtom:
    """Variational radial solver on mapped Gauss-Lobatto points."""

    def __init__(self, charge, degree=90, box=30.0, scale=2.0):
        self.charge, self.box, self.degree = charge, box, degree
        x = np.concatenate(([-1.0], roots_jacobi(degree - 1, 1, 1)[0], [1.0]))
        p = eval_legendre(degree, x)
        w = 2 / (degree * (degree + 1) * p**2)
        d = p[:, None] / p[None, :] / (x[:, None] - x[None, :] + np.eye(len(x)))
        np.fill_diagonal(d, 0.0)
        d -= np.diag(d.sum(axis=1))
        beta = 2 * scale / box
        r = scale * (1 + x) / (1 - x + beta)
        jac = scale * (2 + beta) / (1 - x + beta) ** 2
        stiff = ((d.T * (w / jac)) @ d)[1:-1, 1:-1]
        stiff = 0.5 * (stiff + stiff.T)
        self.r, self.weight = r[1:-1], (w * jac)[1:-1]
        root = np.sqrt(self.weight)
        self.kinetic = 0.5 * stiff / np.outer(root, root)
        self.poisson = np.linalg.inv(stiff)

    def hamiltonian(self, l, screen):
        r = self.r
        return self.kinetic + np.diag(l * (l + 1) / (2 * r**2)
                                      + (screen - self.charge) / r)

    def orbitals(self, occ, screen, frozen):
        """Frozen core orbitals followed by the lowest orbitals orthogonal to them."""
        orbs, eigs = {}, {}
        for l, f in occ.items():
            core = frozen.get(l, np.zeros((len(self.r), 0)))
            k = core.shape[1]
            orbs[l], eigs[l] = core, np.array([])
            if len(f) == k:
                continue
            h = self.hamiltonian(l, screen)
            if k:
                hc = h @ core
                h = (h - core @ hc.T - hc @ core.T
                     + core @ (core.T @ hc) @ core.T + 1e4 * core @ core.T)
            eigs[l], vec = eigh(h, subset_by_index=[0, len(f) - k - 1])
            orbs[l] = np.hstack((core, vec))
        return orbs, eigs

    def solve(self, occ, frozen=None, start=None):
        """Self-consistent solution with Anderson mixing of the screening function."""
        frozen = frozen or {}
        r, w, z = self.r, self.weight, self.charge
        if start is None:
            start = (z - 1) * (1 - (1 + 0.536 * r * z ** (1 / 3) / 0.8853) ** -2)
        screen, old_x, old_f, mix = start.copy(), [], [], 0.3
        for _ in range(80):
            orbs, eigs = self.orbitals(occ, screen, frozen)
            q = sum((orbs[l] ** 2) @ np.array(f) for l, f in occ.items()) / w
            exc, vxc = lda(q / (4 * np.pi * r**2))
            hartree = self.poisson @ (w * q / r) + np.sum(w * q) * r / self.box
            res = hartree + r * vxc - screen
            if np.max(np.abs(res)) < 2e-9:
                break
            old_x.append(screen)
            old_f.append(res)
            old_x, old_f = old_x[-7:], old_f[-7:]
            new = screen + mix * res
            if len(old_x) > 1:
                dx, df = np.diff(old_x, axis=0).T, np.diff(old_f, axis=0).T
                new = new - (dx + mix * df) @ np.linalg.lstsq(df, res, rcond=None)[0]
            screen = new
        assert np.max(np.abs(res)) < 1e-7, "self-consistency not reached"
        kin = 0.0
        for l, f in occ.items():
            t = self.kinetic + np.diag(l * (l + 1) / (2 * r**2))
            kin += np.array(f) @ np.sum(orbs[l] * (t @ orbs[l]), axis=0)
        nuc = -z * np.sum(w * q / r)
        har = 0.5 * np.sum(w * q * hartree / r)
        return SimpleNamespace(
            energy=kin + nuc + har + np.sum(w * q * exc), orbs=orbs, eigs=eigs,
            screen=screen,
            virial=2 * kin + nuc + har + 3 * np.sum(w * q * (vxc - exc)))


def iron_occ(x):
    return {0: [2, 2, 2, 2 - x], 1: [6, 6], 2: [6 + x]}


SHELLS = {"argon": (3, 2), "neon": (2, 1)}


def core_of(state, name):
    ns, n_p = SHELLS[name]
    return {0: state.orbs[0][:, :ns], 1: state.orbs[1][:, :n_p]}


def gap(state):
    return state.eigs[2][-1] - state.eigs[0][-1]


def displaced(state, ref, name):
    """Half the integrated absolute change of the core density, in electrons."""
    a, b = core_of(state, name), core_of(ref, name)
    change = sum(f * np.sum(a[l] ** 2 - b[l] ** 2, axis=1) for l, f in ((0, 2), (1, 6)))
    return 0.5 * np.sum(np.abs(change))


# The functional against libxc and against a finite difference.
rho = np.geomspace(1e-3, 1e3, 13)
exc_ref, vxc_ref = dft.libxc.eval_xc("LDA_X,LDA_C_PW", rho, spin=0)[:2]
e_own, v_own = lda(rho)
assert np.allclose(e_own, np.ravel(exc_ref), rtol=1e-5)
assert np.allclose(v_own, np.ravel(vxc_ref[0]), rtol=1e-5)
up, down = rho * (1 + 1e-4), rho * (1 - 1e-4)
assert np.allclose(v_own, (up * lda(up)[0] - down * lda(down)[0]) / (up - down), rtol=1e-6)

# Hydrogenic levels of the bare nucleus.
iron = RadialAtom(26)
for l, count in ((0, 4), (1, 2), (2, 1)):
    level = eigh(iron.hamiltonian(l, 0 * iron.r), eigvals_only=True)[:count]
    exact = -26**2 / (2 * (np.arange(count) + l + 1.0) ** 2)
    assert np.allclose(level, exact, rtol=0, atol=1e-5)

# Neon atom: radial solver against a Gaussian-basis molecular program.
neon_radial = RadialAtom(10).solve({0: [2, 2], 1: [6]}).energy
scf.hf.MUTE_CHKFILE = True
basis = gto.expand_etbs([(0, 18, 0.1, 2.2), (1, 12, 0.08, 2.3)])
mol = gto.M(atom="Ne 0 0 0", basis={"Ne": basis}, verbose=0)
mf = dft.RKS(mol)
mf.chkfile = None
mf.xc = "LDA_X,LDA_C_PW"
mf.grids.level = 4
neon_gauss = mf.kernel()
assert mf.converged and abs(neon_gauss - neon_radial) < 3e-4

# Relaxed iron and iron with cores frozen at x = 0.
xs = np.array([0, 0.125, 0.25, 0.5, 0.75, 1.0])
relaxed, guess = [], None
for x in xs:
    relaxed.append(iron.solve(iron_occ(x), start=guess))
    guess = relaxed[-1].screen
assert max(abs(s.virial) for s in relaxed) < 1e-4
e_rel = np.array([s.energy for s in relaxed])
g_rel = np.array([gap(s) for s in relaxed])
transfer = e_rel[-1] - e_rel[0]
boole = np.array([7, 32, 12, 32, 7]) / 90
fifth = [0, 2, 3, 4, 5]
transfer_janak = boole @ g_rel[fifth]
assert abs(transfer_janak - transfer) < 2e-5

data = {}
for name in SHELLS:
    core = core_of(relaxed[0], name)
    states = [iron.solve(iron_occ(x), core, s.screen) for x, s in zip(xs, relaxed)]
    err = np.array([s.energy for s in states]) - e_rel
    dgap = np.array([gap(s) for s in states]) - g_rel
    assert abs(err[0]) < 1e-8 and np.all(err[1:] > 0)
    powers = np.log2(err[[2, 3, 5]] / err[[1, 2, 3]])
    power0 = 2 * powers[0] - powers[1]
    assert abs(power0 - 2) < 0.08
    h = xs[1]
    c_energy = 2 * err[1] / h**2 - err[2] / (2 * h) ** 2
    c_gap = 0.5 * (4 * dgap[1] - dgap[2]) / (2 * h)
    assert abs(c_gap / c_energy - 1) < 0.05
    err_janak = boole @ dgap[fifth]
    assert abs(err_janak / err[-1] - 1) < 0.01
    moved = [displaced(relaxed[i], relaxed[0], name) for i in (1, 2, 5)]
    assert 1.7 < moved[1] / moved[0] < 2.3
    mid_core = core_of(relaxed[3], name)
    mid = [iron.solve(iron_occ(xs[i]), mid_core, relaxed[i].screen).energy - e_rel[i]
           for i in (0, 5)]
    assert min(mid) > 0 and abs(mid[1] - mid[0]) < 0.5 * err[-1]
    data[name] = SimpleNamespace(err=err, powers=powers, power0=power0, c_energy=c_energy,
                                 c_gap=c_gap, err_janak=err_janak, moved=moved, mid=mid)
assert np.all(data["neon"].err[1:] < data["argon"].err[1:])

# Convergence with the number of points and the box radius.
fine = RadialAtom(26, degree=115, box=36.0)
fine0 = fine.solve(iron_occ(0))
fine1 = fine.solve(iron_occ(1), start=fine0.screen)
grid_change = fine1.energy - fine0.energy - transfer
assert abs(grid_change) < 1e-6
for name in SHELLS:
    fine_frozen = fine.solve(iron_occ(1), core_of(fine0, name), fine1.screen)
    assert abs((fine_frozen.energy - fine1.energy) / data[name].err[-1] - 1) < 0.01

print(f"nuclear charge {iron.charge}, polynomial degree {iron.degree}, box {iron.box:.0f} bohr")
print(f"neon atom, Gaussian basis minus radial solver: {(neon_gauss - neon_radial)*MEV:.3f} meV")
print(f"largest virial residual, relaxed iron: {max(abs(s.virial) for s in relaxed)*MEV:.1e} meV")
print(f"change of transfer energy on finer grid: {grid_change*MEV:.1e} meV")
print(f"relaxed total energy at x=0: {e_rel[0]*EV:.3f} eV")
for i in (0, 5):
    print(f"relaxed x={xs[i]:.0f}: eps_3d {relaxed[i].eigs[2][-1]*EV:.4f} eV, "
          f"eps_4s {relaxed[i].eigs[0][-1]*EV:.4f} eV, gap {g_rel[i]*EV:.4f} eV")
print(f"transfer energy, relaxed: {transfer*EV:.5f} eV = {transfer:.7f} hartree")
print(f"transfer energy, relaxed, from integrated gap: {transfer_janak*EV:.5f} eV")
for name, d in data.items():
    total = transfer + d.err[-1]
    print(f"transfer energy, frozen {name} core: {total*EV:.5f} eV = {total:.7f} hartree")
for name, d in data.items():
    print(f"--- frozen {name} core ---")
    for x, e in zip(xs[1:], d.err[1:]):
        print(f"x={x:.3f}: error {e*MEV:.5f} meV, error/x^2 {e/x**2*MEV:.4f} meV")
    print("exponents 1/8-1/4, 1/4-1/2, 1/2-1:", " ".join(f"{p:.3f}" for p in d.powers))
    print(f"exponent extrapolated to x=0: {d.power0:.3f}")
    print(f"coefficient c from total energies: {d.c_energy*MEV:.4f} meV")
    print(f"coefficient c from eigenvalues: {d.c_gap*MEV:.4f} meV")
    print(f"error at x=1 from integrated gap difference: {d.err_janak*MEV:.4f} meV")
    print("displaced core charge at x=1/8, 1/4, 1:",
          " ".join(f"{m:.6f}" for m in d.moved), "electrons")
    print(f"midpoint core, error at x=0: {d.mid[0]*MEV:.4f} meV, at x=1: {d.mid[1]*MEV:.4f} meV")
    print(f"midpoint core, error of transfer energy: {(d.mid[1]-d.mid[0])*MEV:.4f} meV")
share = 1 - data["neon"].err[-1] / data["argon"].err[-1]
print(f"part of argon-core error removed by relaxing 3s and 3p: {100*share:.2f} percent")
print("finished without a failed check")
```

Running it gives:

```
nuclear charge 26, polynomial degree 90, box 30 bohr
neon atom, Gaussian basis minus radial solver: 6.866 meV
largest virial residual, relaxed iron: 1.1e-03 meV
change of transfer energy on finer grid: -1.2e-08 meV
relaxed total energy at x=0: -34315.815 eV
relaxed x=0: eps_3d -8.0251 eV, eps_4s -5.3881 eV, gap -2.6369 eV
relaxed x=1: eps_3d -4.1797 eV, eps_4s -4.3451 eV, gap 0.1654 eV
transfer energy, relaxed: -1.13650 eV = -0.0417657 hartree
transfer energy, relaxed, from integrated gap: -1.13650 eV
transfer energy, frozen argon core: -1.06587 eV = -0.0391701 hartree
transfer energy, frozen neon core: -1.13632 eV = -0.0417590 hartree
--- frozen argon core ---
x=0.125: error 1.61530 meV, error/x^2 103.3789 meV
x=0.250: error 6.14200 meV, error/x^2 98.2720 meV
x=0.500: error 22.10879 meV, error/x^2 88.4352 meV
x=0.750: error 44.54433 meV, error/x^2 79.1899 meV
x=1.000: error 70.62931 meV, error/x^2 70.6293 meV
exponents 1/8-1/4, 1/4-1/2, 1/2-1: 1.927 1.848 1.676
exponent extrapolated to x=0: 2.006
coefficient c from total energies: 108.4859 meV
coefficient c from eigenvalues: 108.3720 meV
error at x=1 from integrated gap difference: 70.6291 meV
displaced core charge at x=1/8, 1/4, 1: 0.007836 0.015289 0.051944 electrons
midpoint core, error at x=0: 22.2056 meV, at x=1: 13.7906 meV
midpoint core, error of transfer energy: -8.4150 meV
--- frozen neon core ---
x=0.125: error 0.00381 meV, error/x^2 0.2440 meV
x=0.250: error 0.01467 meV, error/x^2 0.2348 meV
x=0.500: error 0.05416 meV, error/x^2 0.2167 meV
x=0.750: error 0.11209 meV, error/x^2 0.1993 meV
x=1.000: error 0.18278 meV, error/x^2 0.1828 meV
exponents 1/8-1/4, 1/4-1/2, 1/2-1: 1.944 1.884 1.755
exponent extrapolated to x=0: 2.004
coefficient c from total energies: 0.2533 meV
coefficient c from eigenvalues: 0.2532 meV
error at x=1 from integrated gap difference: 0.1828 meV
displaced core charge at x=1/8, 1/4, 1: 0.000118 0.000233 0.000858 electrons
midpoint core, error at x=0: 0.0541 meV, at x=1: 0.0380 meV
midpoint core, error of transfer energy: -0.0161 meV
part of argon-core error removed by relaxing 3s and 3p: 99.74 percent
finished without a failed check
```
